# Inverse doping scaling of alloyed gallium arsenide contacts from spreading resistance

**Q:** An alloyed metal contact to n-type gallium arsenide is said to have a contact resistivity that falls as one over the doping. Tunnelling through a barrier has no reason to follow such a law. What picture of the contact is being used?

**A:** Braslau's picture, in which the flat part of the metal film carries no current and conduction passes through metallic protrusions grown into the semiconductor during alloying. I take each protrusion to be a hemisphere of radius \(r\), with \(n=1/a^2\) of them per unit area. The semiconductor fills \(z>0\), and the flat surface between protrusions is blocking. The protrusion has a heavily doped skin through which current enters ohmically.

The bulk has resistivity \(\rho\), and the applied voltage is small enough for a linear response. For the moment \(r\ll a\), so that one protrusion can be studied alone.

**Q:** Then find the resistance below one protrusion. The blocking surface must complicate the field.

**A:** It does not, because a purely radial current runs parallel to that surface. Let a current \(I\) leave the hemisphere, and let \(s\) be the distance from its centre. The current crosses a half-sphere of area \(2\pi s^2\), so Ohm's law gives

\[
J_s=\frac{I}{2\pi s^2}=-\frac1\rho\frac{d\phi}{ds}.
\]

Integrating from \(s\) to infinity, where \(\phi=0\),

\[
\phi(s)=\int_s^\infty\frac{\rho I}{2\pi s'^2}\,ds'=\frac{\rho I}{2\pi s}.
\]

This satisfies Laplace's equation, is constant on the metal, and has no normal derivative on \(z=0\). It is therefore the solution, and the spreading resistance is

\[
R_s=\frac{\phi(r)}{I}=\frac{\rho}{2\pi r}.
\]

Since \(\phi(2r)=\phi(r)/2\), half of the voltage is lost between \(s=r\) and \(s=2r\). The resistance belongs to the lightly doped material just below the protrusion.

**Q:** You have left out the interface itself.

**A:** Let the skin have interface resistivity \(\rho_i\), in ohm times area. The current density on the hemisphere is uniform, \(I/(2\pi r^2)\), so the voltage drop is the same everywhere on it:

\[
\Delta V=\rho_i\frac{I}{2\pi r^2},\qquad R_i=\frac{\rho_i}{2\pi r^2}.
\]

A uniform drop leaves the outer surface an equipotential, so the radial solution survives. The same current passes both resistances, and they add in series.

**Q:** Now you sum the spreading resistances over all the protrusions?

**A:** No. The protrusions join the same metal to the same bulk, so they are in parallel and their conductances are summed. An area \(\mathcal A\) holds \(n\mathcal A\) equal protrusions, with total conductance \(n\mathcal A/(R_s+R_i)\). The contact resistivity is area divided by conductance:

\[
\rho_c=\frac{R_s+R_i}{n}
=\frac{\rho}{2\pi rn}+\frac{\rho_i}{2\pi r^2n}.
\]

If the radii differ and the interface drop is negligible, the conductances \(2\pi r_j/\rho\) give

\[
\frac1{\rho_c}=\frac{1}{\mathcal A}\sum_j\frac{2\pi r_j}{\rho}
=\frac{2\pi n\langle r\rangle}{\rho},
\]

so the arithmetic mean radius enters. A test with distant hemispheres of unequal radius, coupled through their potentials, gave 0.997 of the summed isolated conductance. The ratio is below one because each hemisphere raises the potential around the others.

**Q:** Where is the doping?

**A:** In \(\rho\). With donor density \(N\), all donors ionized, and mobility \(\mu\),

\[
\rho=\frac1{q\mu N},\qquad
\rho_c=\frac{1}{2\pi rn\,q\mu N}+\frac{\rho_i}{2\pi r^2n}.
\]

The first term is inversely proportional to \(N\) if \(\mu\), \(r\) and \(n\) do not depend on \(N\). The second is constant if \(\rho_i\) is set by the alloyed skin and not by the original doping. This leaves out the step from the skin into the lightly doped bulk. The one-way thermal flux there, \(N\bar v/4\) with mean speed \(\bar v\), limits the current and gives a resistivity of about \(4k_BT/(q^2N\bar v)\), which itself falls as \(1/N\). The ratio of the first to the second is \(\rho r/\rho_i\), so the inverse law needs \(\rho r\gg\rho_i\).

**Q:** Real protrusions are not hemispheres, and they may be close together. Does the law depend on your geometry?

**A:** The prefactor does, but the power does not. Take a periodic cell of area \(a^2\) and large depth \(L\), with any fixed shape of metal and no interface resistance. Write \(\phi=Vu\), with \(u=1\) on the metal and \(u=0\) at depth \(L\). Laplace's equation and the boundary conditions for \(u\) do not contain \(\rho\). The current is \(V\Lambda/\rho\), where \(\Lambda\) is a length fixed by geometry. Removing the resistance of the uniform bulk,

\[
\rho_c=a^2\frac{\rho}{\Lambda}-\rho L
=\rho\left(\frac{a^2}{\Lambda}-L\right).
\]

The bracket is a length that tends to a limit for large \(L\). Hence \(\rho_c\propto\rho\) for any such geometry. It follows that an observed \(1/N\) law does not establish the shape of the protrusions. It does not establish protrusions as the cause either, since the thermal limit at a flat step from heavy to light doping also scales as \(1/N\). In the dilute hemispherical model, \(\rho_c/\rho\) yields only the product \(nr\).

**Q:** I would still like to know how far apart they must be for your prefactor.

**A:** Put them on a square lattice. The mean current density is \(J=I/a^2\), and far below the contact \(\phi=-\rho Jz\), which fixes the zero of potential. I define \(\rho_c=V/J\), where \(V\) is the metal potential: the distant field is extrapolated to \(z=0\).

Each hemisphere acts at leading order as a point source. To make the infinite sum finite, give the site at \(\mathbf R\) the weight \(w_{\mathbf R}=e^{-\epsilon R^2/a^2}\) and let \(\epsilon\to0\):

\[
\phi=\frac{\rho I}{2\pi}\lim_{\epsilon\to0}
\left[\sum_{\mathbf R}\frac{w_{\mathbf R}}{|\mathbf x-\mathbf R|}
-\frac{\pi^{3/2}}{a\sqrt\epsilon}\right].
\]

The subtracted constant is found by smearing the sources into a sheet:

\[
\frac{2\pi}{a^2}\int_0^\infty
\frac{R\,e^{-\epsilon R^2/a^2}}{\sqrt{R^2+z^2}}\,dR
=\frac{\pi^{3/2}}{a\sqrt\epsilon}-\frac{2\pi z}{a^2}+\ldots
\]

Far from the plane the sources look like this sheet, with lateral variations that decay as \(e^{-2\pi z/a}\). Thus \(\phi\to-\rho Iz/a^2=-\rho Jz\), as required.

**Q:** And the value at the metal?

**A:** At the central site the other sources contribute \((\rho I/2\pi a)M\), with

\[
M=\lim_{\epsilon\to0}\left[
\sum_{\mathbf m\ne0}\frac{e^{-\epsilon m^2}}{|\mathbf m|}
-\frac{\pi^{3/2}}{\sqrt\epsilon}\right],
\]

where \(\mathbf m\) has integer components. Define \(Z(p)=\sum_{\mathbf m\ne0}|\mathbf m|^{-p}\) for \(p>2\). The number of ways to write \(k\) as a sum of two squares is \(4\sum_{d|k}\chi(d)\), where \(\chi(d)\) is \(1\), \(-1\) or \(0\) for \(d\) of the form \(4j+1\), \(4j+3\) or even. Summing over \(k\) factorizes the series:

\[
Z(p)=4\,\zeta(p/2)\,\beta(p/2),\qquad
\beta(x)=1-3^{-x}+5^{-x}-\ldots
\]

Now insert \(e^{-y}=(2\pi i)^{-1}\int\Gamma(u)y^{-u}du\), with \(y=\epsilon m^2\):

\[
\sum_{\mathbf m\ne0}\frac{e^{-\epsilon m^2}}{|\mathbf m|}
=\frac1{2\pi i}\int\Gamma(u)\,\epsilon^{-u}Z(1+2u)\,du .
\]

The contour starts at \(\mathrm{Re}\,u>1/2\) and is moved left, where \(Z\) is defined by the analytic continuation of its factors \(\zeta\) and \(\beta\). Because \(\beta(1)=\pi/4\), \(Z(1+2u)\) has the pole \(\pi/(u-1/2)\), which contributes \(\pi\Gamma(1/2)\epsilon^{-1/2}=\pi^{3/2}/\sqrt\epsilon\). The pole of \(\Gamma\) at \(u=0\) contributes \(Z(1)\). The remainder vanishes with \(\epsilon\), so

\[
M=4\,\zeta(1/2)\,\beta(1/2)=-c,\qquad c=3.900265.
\]

The regularized direct sum gives the same digits.

**Q:** But a point source does not make a hemisphere an equipotential when it has neighbours.

**A:** Correct, so average the potential over the hemisphere. Reflection in \(z=0\) makes this the average over a full sphere. The neighbours' potential is harmonic inside it, and its average equals its central value. The sphere's own induced multipoles average to zero. With an ideal interface this gives

\[
V=\frac{\rho I}{2\pi}\left(\frac1r-\frac ca\right),\qquad
\rho_c=\frac{a^2V}{I}
=\frac{\rho a^2}{2\pi r}\left(1-c\frac ra\right).
\]

The neglected part comes from multipoles induced on the neighbours. By symmetry there is no uniform field at a site, so the first non-constant term is quadratic, of size \(r^2/a^3\) on the surface. Cancelling it requires a potential \(Q/s^3\) with \(Q\sim r^5/a^3\). At a neighbour this is of order \(r^5/a^6\). Relative to \(1/r\), the correction is of order \((r/a)^6\). Its coefficient is not small. The quadratic term is \(-\tfrac12Z(3)\,s^2P_2(\cos\theta)/a^3\), and summing the induced quadrupoles over the lattice gives a relative correction \(-[Z(3)/2]^2(r/a)^6\approx-20.4\,(r/a)^6\).

An interface resistance adds its former term: the average normal current density is still \(I/(2\pi r^2)\).

**Q:** Did you check this without point sources?

**A:** A three-dimensional solution for a cell with a finite hemisphere tests it. In units of \(\rho a\), the numerical and derived values are 0.972 and 0.971 at \(r/a=0.10\), and 0.174 and 0.175 at \(r/a=0.20\). The differences are about 0.1% of the isolated term. Adding the \(-20.4\,(r/a)^6\) term changes the derived values to 0.9708 and 0.1740. The difference at \(r/a=0.10\) is therefore grid error, while at \(r/a=0.20\) it is mostly the neglected interaction.

At \(r/a=0.10\) the correction is already 39%, so "isolated" is a demanding condition for the prefactor on this lattice. The constant \(c\) belongs to the square arrangement; irregularly placed protrusions need their own sum. The reduction does not mean that crowding helps each protrusion. Part of its spreading voltage is now counted as the voltage of the uniform bulk current. The excess can even become negative, because the metal reaches below the reference plane: a continuous flat metal surface at depth \(d\) would give \(-\rho d\) by this definition.

**Q:** Light doping raises another objection. The blocking metal depletes the semiconductor beneath it, and that layer depends on \(N\).

**A:** This is a real limit on the law. For band bending \(V_b\) (in volts), permittivity \(\varepsilon\) and a fully depleted layer of width \(W\), the field magnitude is \(qN(W-z)/\varepsilon\). Therefore

\[
V_b=\int_0^W\frac{qN}{\varepsilon}(W-z)\,dz
=\frac{qNW^2}{2\varepsilon},\qquad
W=\sqrt{\frac{2\varepsilon V_b}{qN}}.
\]

I model the layer as an insulating slab up to the protrusion, so the blocking plane moves to \(z=W\). The bending of the depletion edge near the conducting skin is left out, and so is the spill-over of electrons from the skin into the bulk. Both increase the effective radius.

For unit voltage, the conductance is the minimum of \((1/\rho)\int|\nabla u|^2d^3x\) over potentials with \(u=1\) on the metal and \(u=0\) far away. Because the functional is stationary, the first-order effect of removing a thin slab is the loss of the dissipation that took place there. The original field is \(u=r/s\), with \(|\nabla u|=r/s^2\), hence

\[
\delta G=-\frac W\rho\int_r^\infty\frac{r^2}{s^4}\,2\pi s\,ds
=-\frac{2\pi r^2W}{\rho}\,\frac1{2r^2}
=-\frac{\pi W}{\rho}.
\]

Adding this to \(G=2\pi r/\rho\),

\[
G+\delta G=\frac{2\pi}{\rho}\left(r-\frac W2\right).
\]

Depletion reduces the effective radius by \(W/2\) at first order. A multipole solution for the truncated hemisphere gives the coefficient 0.508 at \(W/r=0.05\), against the limiting value \(1/2\).

**Q:** Put everything into one formula, and say what happens to the power of \(N\).

**A:** To leading order in these corrections,

\[
\rho_c=\frac{\rho_i}{2\pi r^2n}+S,\qquad
S=\frac{\rho}{2\pi n}\left(\frac1{r-W/2}-\frac ca\right).
\]

The distant field is now extrapolated to \(z=W\). I neglect the loss of interface area, a fraction \(W/r\) of the hemisphere, which affects only the interface term. Let \(\mu\propto N^{-\gamma}\), so that \(d\rho/d\ln N=-(1-\gamma)\rho\). Since \(W\propto N^{-1/2}\), we have \(dW/d\ln N=-W/2\), and

\[
\frac{d}{d\ln N}\frac1{r-W/2}
=\frac{1}{(r-W/2)^2}\,\frac12\frac{dW}{d\ln N}
=-\frac{W/4}{(r-W/2)^2}.
\]

The product rule gives the local exponent

\[
\frac{d\ln\rho_c}{d\ln N}
=-\frac1{\rho_c}\left[(1-\gamma)S+
\frac{\rho}{2\pi n}\frac{W/4}{(r-W/2)^2}\right].
\]

It becomes \(-1\) when \(\gamma=0\), \(W/r\to0\) and the interface term is negligible. Depletion steepens the fall; the interface term and a falling mobility weaken it.

**Q:** Give me numbers, with the arithmetic.

**A:** I choose round parameters for a GaAs-like semiconductor: \(r=1\) µm, \(a=20\) µm, \(\mu=5000\) cm²/(V s), \(\rho_i=10^{-7}\) Ω cm², relative permittivity 13 and \(V_b=0.70\) V. They do not describe a measured contact. At \(N=10^{16}\) cm⁻³, \(\rho=0.1248\) Ω cm. With \(1/n=a^2=4\times10^{-6}\) cm², the isolated spreading term is

\[
\frac{0.1248\times4\times10^{-6}}{2\pi\times10^{-4}}
=7.95\times10^{-4}\ \Omega\,\mathrm{cm}^2,
\]

and the interface term is

\[
\frac{10^{-7}\times4\times10^{-6}}{2\pi\times10^{-8}}
=6.37\times10^{-6}\ \Omega\,\mathrm{cm}^2.
\]

The depletion width is 0.3171 µm, so the effective radius is \(1-0.3171/2=0.8414\) µm. The corrected spreading term is the isolated one multiplied by

\[
\frac1{0.8414}-\frac{3.900}{20}=1.188-0.195=0.993.
\]

This gives \(S=7.89\times10^{-4}\) Ω cm² and a total \(\rho_c=7.96\times10^{-4}\) Ω cm².

**Q:** The factor is almost one. So the corrections were unnecessary?

**A:** In the first-order slab model they are each near 19% and happen to cancel at this density. At \(10^{17}\) cm⁻³ depletion is weaker, while the interaction factor is unchanged: the isolated term is \(7.95\times10^{-5}\) Ω cm², but the corrected one is \(6.82\times10^{-5}\) Ω cm².

The first-order treatment of depletion also has an error. At \(10^{16}\) cm⁻³ the multipole solution gives an effective radius of 0.823 µm instead of 0.841 µm, a difference of about 2% of the former. The slab picture itself is less certain than that. A self-consistent carrier profile gives about 0.85 µm if the bands are flat at the skin, and about 0.90 µm if electrons spill over from a skin holding \(4\times10^{17}\) cm⁻³, which lowers \(\rho_c\) by 8%. The finite mean free path, estimated below, adds an error of order 10%: the thermal limit \(4k_BT/(q^2N\bar v)\) is \(1.6\times10^{-6}\) Ω cm² at \(10^{16}\) cm⁻³, or 13% of \(\rho r\). Differences in \(\rho_c\) smaller than about 10% therefore have no physical weight here.

**Q:** Does the example actually show an inverse law?

**A:** Approximately, over a limited range, if the mobility is constant. In real GaAs the mobility falls as the doping rises, which weakens the dependence, so the table describes the model and not a real GaAs contact. With a typical empirical form, \(\mu=500+8900/[1+(N/6\times10^{16}\,\mathrm{cm}^{-3})^{0.394}]\) cm²/(V s), the same formula gives a mean exponent of −0.88 from \(10^{16}\) to \(10^{17}\) cm⁻³ and a local one of −0.77 at \(10^{17}\) cm⁻³. The results are:

| \(N\) (cm⁻³) | \(\rho_c\) (Ω cm²) | local exponent |
|---|---|---|
| \(10^{16}\) | \(7.96\times10^{-4}\) | −1.10 |
| \(3\times10^{16}\) | \(2.46\times10^{-4}\) | −1.03 |
| \(10^{17}\) | \(7.45\times10^{-5}\) | −0.94 |
| \(3\times10^{17}\) | \(2.85\times10^{-5}\) | −0.79 |
| \(10^{18}\) | \(1.29\times10^{-5}\) | −0.51 |

Over the first decade the mean exponent is −1.03. The second decimal depends on the treatment of depletion. The full slab geometry gives −1.13 at \(10^{16}\) cm⁻³ and a mean of −1.04, while spill-over from the skin gives about −1.05 and −1.00. That closeness to −1 is partly a compensation: depletion makes the curve steeper at the lower end, and the interface term makes it flatter at the upper end. A mobility with \(\gamma=0.1\) weakens the exponent at \(10^{16}\) cm⁻³ by about 0.10, from −1.10 to −1.00 in the first-order formula. A measured slope of −1 would therefore not prove that every correction is absent.

**Q:** What ends the law at high doping?

**A:** In this model, the constant interface term. In the dilute formula with constant mobility, the two terms are equal when \(\rho r=\rho_i\), or

\[
N_\times=\frac{r}{q\mu\rho_i}=1.25\times10^{18}\ \mathrm{cm}^{-3}.
\]

A mobility that falls with doping moves this crossover to a higher density. In the constant-mobility example at \(10^{18}\) cm⁻³, the corrected spreading term, \(6.5\times10^{-6}\) Ω cm², is already close to the interface term, \(6.4\times10^{-6}\) Ω cm². Half of \(\rho_c\) then no longer responds to doping, which explains the exponent near −0.5. If the flat film also begins to conduct by tunnelling, the blocking assumption fails. While the film's conductance is small, it adds approximately in parallel; once it is comparable with that of the protrusions, the two current paths alter each other's fields and must be solved together.

**Q:** And at low doping?

**A:** In the flat-slab model, the depletion layer reaches the tip of the protrusion when \(W=r\). Using \(W\propto N^{-1/2}\) and the value at \(10^{16}\) cm⁻³,

\[
N=10^{16}\times(0.317)^2\approx1.0\times10^{15}\ \mathrm{cm}^{-3}.
\]

The first-order correction has lost its justification before that point. The slab model fails there too: the conducting skin fixes the potential beside it and holds the depletion edge back, so the tip is not yet cut off. This density marks where depletion becomes comparable with the size of the protrusion, not where conduction stops. Smaller protrusions meet this limit at a higher density, since \(W=r\) implies \(N\propto r^{-2}\). Light doping by itself therefore does not guarantee the inverse law.

**Q:** You have also used Ohm's law close to a very small object.

**A:** That requires a mean free path \(\ell\ll r\). With effective mass \(m=0.07\,m_e\), temperature 300 K and the mean thermal speed of a non-degenerate electron gas,

\[
\ell=\frac{\mu m}{q}\sqrt{\frac{8k_BT}{\pi m}}=0.081\ \text{µm},
\]

or 8% of \(r\). The local Ohm's law then has an error of order \(\ell/r\), which is tolerable here but would not be for a protrusion of radius 0.1 µm. At fixed mobility \(\ell\) does not depend on \(N\) in this estimate, so the error changes the prefactor and not the power. At \(10^{16}\) cm⁻³, however, 8% of the spreading term is about ten times the interface term, so the latter is below the accuracy of the model there. The thermal estimate itself is meant for the lightly doped end of the range. The effective density of states is about \(4.7\times10^{17}\) cm⁻³ for this mass, so the last two rows of the table are near or in degeneracy, and ℓ grows to about 0.10 µm at \(10^{18}\) cm⁻³.

The semiconductor must also be deep compared with \(a/2\pi\), about 3 µm here, for the current to become uniform. In a thinner layer, or where current turns sideways within a few protrusion spacings, this \(\rho_c\) cannot be used as a local property of the contact. The numerical output lists the separate contributions at each density.

## Values computed for the example and the checks

```
Protrusion radius r = 1.0 um
Lattice spacing a = 20.0 um
Protrusion density n = 2.500e+05 cm^-2
Mobility = 5000 cm^2/(V s)
Interface resistivity = 1.0e-07 ohm cm^2
Relative permittivity = 13.0 (dimensionless)
Band bending = 0.70 V
Mass ratio = 0.07; temperature = 300 K
Mean free path = 0.0809 um
Lattice constant c = 3.900265; direct sum = 3.900265
Example factor 1-c*r/a = 0.8050
Cell test: r/a, numerical, formula, isolated [rho*a]
  0.10  0.97225  0.97080  1.59155
  0.15  0.44050  0.44029  1.06103
  0.20  0.17417  0.17503  0.79577
Depletion slope at W/r=0.05: 0.5078
At 1e16 cm^-3: W/r = 0.3171
  effective radius/r, fit = 0.8234
  effective radius/r, first order = 0.8414
Unequal-radius conductance ratio = 0.99722
Interface contribution = 6.3662e-06 ohm cm^2
N = 1e+16 cm^-3: rho = 1.2483e-01 ohm cm
  depletion width = 0.3171 um
  isolated spreading = 7.9469e-04 ohm cm^2
  corrected spreading = 7.8948e-04 ohm cm^2
  total rho_c = 7.9585e-04 ohm cm^2
  local exponent = -1.1038
N = 3e+16 cm^-3: rho = 4.1610e-02 ohm cm
  depletion width = 0.1831 um
  isolated spreading = 2.6490e-04 ohm cm^2
  corrected spreading = 2.3994e-04 ohm cm^2
  total rho_c = 2.4630e-04 ohm cm^2
  local exponent = -1.0338
N = 1e+17 cm^-3: rho = 1.2483e-02 ohm cm
  depletion width = 0.1003 um
  isolated spreading = 7.9469e-05 ohm cm^2
  corrected spreading = 6.8167e-05 ohm cm^2
  total rho_c = 7.4533e-05 ohm cm^2
  local exponent = -0.9442
N = 3e+17 cm^-3: rho = 4.1610e-03 ohm cm
  depletion width = 0.0579 um
  isolated spreading = 2.6490e-05 ohm cm^2
  corrected spreading = 2.2114e-05 ohm cm^2
  total rho_c = 2.8480e-05 ohm cm^2
  local exponent = -0.7907
N = 1e+18 cm^-3: rho = 1.2483e-03 ohm cm
  depletion width = 0.0317 um
  isolated spreading = 7.9469e-06 ohm cm^2
  corrected spreading = 6.5252e-06 ohm cm^2
  total rho_c = 1.2891e-05 ohm cm^2
  local exponent = -0.5112
Mean exponent, 1e16 to 1e17 cm^-3 = -1.0285
Exponent at 1e16, gamma=0.1: -1.0046
Dilute-term crossover density = 1.2483e+18 cm^-3
```
